\section*{A One-Nanometre Gate Does Not Imply a One-Nanometre MoS2 Barrier}

\section{The width is set by the field}

The barrier that turns off a MoS$_2$ channel can be much wider than the gate that creates it. Consider a long wire gate whose axis lies a distance $d$ below a doped sheet. If the wire carries charge $-\lambda$ per unit length and the sheet has donor charge $s_0=en_0$ per unit area, the wire empties the strip $|x|<a$, where
\begin{equation}
a^2+d^2=R^2,\qquad R=\frac{\lambda}{\pi s_0}.
\label{width}
\end{equation}
The wire radius $r$ is absent. In the example below, a gate of diameter 1.0 nm depletes a strip 48 nm wide and makes a barrier of 0.46 eV.

The opposite belief has a sound starting point. Under a gate much longer than both its distance from the channel and the depletion beyond its edges, most of the barrier lies directly beneath the metal, so gate length is a good estimate of barrier length. It is tempting to carry that estimate down to 1 nm. But the estimate treats the edge regions as small corrections. When the gate is much narrower than its distance from the channel, almost all the relevant field is fringing field.

\section{The electrostatic problem}

Let the sheet be the line $y=0$ in cross-section, with permittivity $\varepsilon_1$ above it and oxide permittivity $\varepsilon_2$ below it. Put $C=\varepsilon_1+\varepsilon_2$. The wire is at $(0,-d)$, with $r\ll d$. Donors are uniform and fixed. Source and drain are at the same potential, contacts and other gates are far away, and the undepleted sheet is an equipotential, $\phi=0$. This last assumption treats the electrons as a classical conductor; thermal corrections are sized later.

First suppose that the whole sheet remains conducting. An image charge $+\lambda$ at $(0,d)$ makes the sheet an equipotential. In the oxide,
\begin{equation}
\phi_w=\frac{\lambda}{2\pi\varepsilon_2}
\ln\frac{\sqrt{x^2+(y+d)^2}}{\sqrt{x^2+(y-d)^2}},
\end{equation}
and $\phi_w=0$ above the sheet. The induced sheet charge is the jump in normal displacement:
\begin{equation}
\sigma_w=\varepsilon_2\left.\frac{\partial\phi_w}{\partial y}\right|_{0^-}
=\frac{\lambda}{2\pi}\left(\frac{d}{x^2+d^2}+\frac{d}{x^2+d^2}\right)
=\frac{\lambda d}{\pi(x^2+d^2)}.
\end{equation}
This positive charge is produced by removing electrons, so $en=s_0-\sigma_w$. The density first reaches zero at $x=0$, when $\lambda/(\pi d)=s_0$, or $R=d$. For $R>d$ a strip must be empty.

\section{Finding the empty strip}

Write $\phi=\phi_w+\phi_1$. Since $\phi_w=0$ on the sheet, $\phi_1$ is the sheet potential. It vanishes for $|x|>a$. It is harmonic on each side and has the same boundary values on both, so it is even in $y$. Its sheet charge is
\begin{align}
\sigma_1
&=-\varepsilon_1\partial_y\phi_1(0^+)+\varepsilon_2\partial_y\phi_1(0^-)\nonumber\\
&=-C\,\partial_y\phi_1(0^+).
\end{align}
Inside the strip the total charge is that of the donors, so $\sigma_1=s_0-\sigma_w$.

For $y>0$, let $z=x+iy$ and $F=\partial_x\phi_1-i\partial_y\phi_1$. This function is analytic because $\phi_1$ is harmonic. Its boundary values satisfy
\begin{align}
\operatorname{Re}F&=0 &&(|x|>a),\nonumber\\
\operatorname{Im}F&=\frac1C\left[s_0-\frac{\lambda d}{\pi(x^2+d^2)}\right]&&(|x|<a).
\end{align}
Subtract the known imaginary part by writing
\begin{equation}
F=\frac iC\left[s_0-\frac{\lambda d}{\pi(z^2+d^2)}\right]+G.
\end{equation}
Then $G$ is real on the strip and imaginary outside it. Let $S=\sqrt{z^2-a^2}$, with $S\sim z$ at large $z$. On the upper side of the strip $S=i\sqrt{a^2-x^2}$; outside it $S$ is real. Therefore $(z^2+d^2)G/S$ is imaginary on the whole real axis. The factor $z^2+d^2$ removes the possible pole at $z=id$.

The electron density must also vanish continuously at $\pm a$. A diverging negative density is impossible. A diverging positive density would put a positive potential just inside the strip, and electrons would flow in. With no edge divergence, reflection across the real axis extends $(z^2+d^2)G/S$ to a function analytic everywhere. The potential $\phi_1$ comes from a finite strip, so it falls as $1/|z|$ and $F$ as $1/z^2$. Hence $G\to-is_0/C$, and the extended function grows linearly. It must be $-i(b_0+b_1z)$ with real coefficients. Symmetry in $x$ makes the slope $\partial_x\phi_1$ odd, so $b_0=0$; the limit of $G$ gives $b_1=s_0/C$. Thus
\begin{equation}
F=\frac{is_0}{C}\left[1-\frac{Rd+zS}{z^2+d^2}\right],
\label{field}
\end{equation}
where $\lambda=\pi s_0R$ has been used.

There is no charge at $z=id$ in the upper region, so $F$ cannot have a pole there. At that point $S=i\sqrt{a^2+d^2}$ and $zS=-d\sqrt{a^2+d^2}$. The numerator $Rd+zS$ vanishes if $R=\sqrt{a^2+d^2}$, which proves \eqref{width}.

Outside the strip, $\sigma_1=C\operatorname{Im}F$ and $en=s_0-\sigma_w-\sigma_1$ give
\begin{equation}
\frac{n}{n_0}=\frac{|x|\sqrt{x^2-a^2}}{x^2+d^2}.
\end{equation}
The density starts from zero at the edge and approaches $n_0$ far away.

\section{The barrier}

The real part of \eqref{field} inside the strip is
\begin{equation}
\frac{d\phi}{dx}=\frac{s_0}{C}\frac{x\sqrt{a^2-x^2}}{x^2+d^2}.
\end{equation}
Electron energy is $U=-e\phi$, and $\phi(a)=0$. Therefore $U(x)=e\int_x^a(d\phi/dt)\,dt$. Set $u=\sqrt{a^2-t^2}$, so that $t\,dt=-u\,du$ and $t^2+d^2=R^2-u^2$. With $w=\sqrt{a^2-x^2}$,
\begin{align}
U(x)&=\frac{es_0}{C}\int_0^w\frac{u^2}{R^2-u^2}\,du\nonumber\\
&=\frac{es_0}{C}\int_0^w\left(\frac{R^2}{R^2-u^2}-1\right)du\nonumber\\
&=\frac{es_0}{C}\left[R\,\operatorname{artanh}\frac wR-w\right].
\label{barrier}
\end{align}
The height is $U_0=U(0)$, for which $w=a$.

Just beyond onset, $a\ll R$. Since $\operatorname{artanh}q=q+q^3/3+\cdots$,
\begin{equation}
U_0\simeq\frac{es_0}{C}\frac{a^3}{3R^2}.
\label{shallow}
\end{equation}
A narrow strip is therefore possible, but its barrier falls as the cube of its width. In the opposite limit, $d\ll R$, one has $a\simeq R$ and $\operatorname{artanh}(a/R)=\ln[(R+a)/d]\simeq\ln(2R/d)$. Then $U_0\simeq(es_0R/C)[\ln(2R/d)-1]$: width and height grow together.

\section{What the gate radius changes}

Let $V$ be the magnitude of the negative gate voltage, measured from the voltage at which the wire is uncharged. At the surface of a thin wire, the image solution contributes $-(\lambda/2\pi\varepsilon_2)\ln(2d/r)$. We also need $\phi_1$ at the wire, which equals $\phi_1(0,d)$ because $\phi_1$ is even in $y$.

Differentiate \eqref{field} with respect to $R$ at fixed $z$ and $d$. Since $S^2=z^2+d^2-R^2$, $\partial S/\partial R=-R/S$, so
\begin{align}
\frac{\partial F}{\partial R}
&=\frac{is_0}{C}\frac{zR/S-d}{z^2+d^2},\nonumber\\
\frac{\partial^2F}{\partial R^2}
&=\frac{is_0}{C}\frac{z}{z^2+d^2}
\left(\frac1S+\frac{R^2}{S^3}\right)
=\frac{is_0}{C}\frac{z}{S^3}.
\end{align}
On the positive imaginary axis, $z/S^3=-y/(y^2+a^2)^{3/2}$. Because $\partial_y\phi_1=-\operatorname{Im}F$ and $\phi_1$ vanishes at infinity,
\begin{align}
\frac{\partial^2\phi_1(0,d)}{\partial R^2}
&=\int_d^\infty\operatorname{Im}\frac{\partial^2F}{\partial R^2}\,dy\nonumber\\
&=-\frac{s_0}{C}\int_d^\infty\frac{y\,dy}{(y^2+a^2)^{3/2}}
=-\frac{s_0}{CR}.
\end{align}
At onset, $R=d$ and $S=z$, so both $F$ and $\partial F/\partial R$ vanish. Two integrations from $d$ to $R$ give $\phi_1(0,d)=-(s_0/C)[R\ln(R/d)-R+d]$. Adding the image part and reversing the sign,
\begin{equation}
V=\frac{s_0R}{2\varepsilon_2}\ln\frac{2d}{r}
+\frac{s_0}{C}\left[R\ln\frac Rd-R+d\right].
\label{drive}
\end{equation}

At fixed $d$, $s_0$ and $R$, the barrier is fixed while $r$ changes the required voltage logarithmically. At fixed voltage, a thinner wire does make a smaller barrier, because it carries less charge: in the example below, halving the diameter at 1.00 V lowers the barrier from 0.46 to about 0.37 eV. Its diameter still does not become the barrier width.

\section{A nanotube-sized gate}

Take $r=0.5$ nm, $d=6.5$ nm, relative permittivities 1 above and 20 below, $n_0=2.0\times10^{12}$ cm$^{-2}$ and $V=1.00$ V. The gate is treated as an ideal metal wire; the extra voltage needed by a real nanotube is estimated in the last section. Here $es_0/C$ corresponds to $s_0/C=0.01723$ V/nm. Equation \eqref{drive} is solved by $R=25.03$ nm. Its two terms are 0.738 V and 0.262 V, which add to 1.00 V. Then
\begin{align}
a&=\sqrt{25.03^2-6.5^2}\ \text{nm}=24.17\ \text{nm},\nonumber\\
U_0&=0.01723\,(25.03\times2.024-24.17)\ \text{eV}
\simeq0.46\ \text{eV}.
\end{align}
The full depletion width is $2a=48$ nm. The width at half the barrier height is 19 nm, so the result does not rest on counting faint tails. At the gate edge, $x=0.5$ nm, the barrier has fallen only from 0.457 to 0.455 eV. At 5 nm it is still 0.361 eV.

For this same barrier, gate diameters of 0.5, 1.0 and 2.0 nm need 1.16, 1.00 and 0.84 V. A separate numerical solution that resolved the wire surface and found the depleted region itself differed from \eqref{barrier} by at most 0.53 percent of the barrier height. Doubling the wire radius, with voltage reset by \eqref{drive}, changed the computed profile by 0.12 percent of that height.

Channel density has a much stronger effect on the width. At a fixed 1.0 V, doubling the gate diameter and halving the density both raise the barrier to about 0.57 eV, but the first widens the strip to 55 nm and the second to 84 nm. At the same voltage, raising the density from $1.0\times10^{12}$ to $1.0\times10^{13}$ cm$^{-2}$ reduces the depletion width from 84 to 3.9 nm. But the barrier drops from 0.57 to 0.005 eV, well below the thermal energy of 0.026 eV at 300 K. At that temperature the dense strip is not empty, and these classical values no longer describe it: with thermally distributed electrons the band rises by about 0.065 eV at the centre, where roughly one eighth of the electrons remain. This is the shallow limit \eqref{shallow}, not a narrow off-state barrier. At the higher density, a 0.40 eV barrier is 20 nm wide, or 10 nm at half height, and needs 1.94 V.

\section{Why the extra width matters}

Suppose the barrier really were a 1 nm rectangle of height 0.457 eV. For an electron mass of 0.5 free-electron masses, averaging the quantum transmission over energy with weight $e^{-E/kT}/kT$ gives $8.1\times10^{-3}$ at 300 K. The same average for the barrier \eqref{barrier} is $2.4\times10^{-8}$. The imagined barrier leaks $3.4\times10^5$ times more. For the wide barrier the result is close to the over-barrier estimate $e^{-U_0/kT}=2.1\times10^{-8}$. In this model, fringing depletion is what keeps direct tunnelling from dominating the off state.

The wide barrier does not guarantee good switching. Define the gate efficiency $\alpha=dU_0/(e\,dV)$. Using $da/dR=R/a$, the derivative of the bracket in $U_0$ is
\begin{equation}
\operatorname{artanh}\frac aR+\frac Ra-\frac Ra
=\operatorname{artanh}\frac aR.
\end{equation}
Differentiating \eqref{drive} and dividing gives
\begin{equation}
\alpha=\frac{\operatorname{artanh}(a/R)}
{(C/2\varepsilon_2)\ln(2d/r)+\ln(R/d)}.
\end{equation}
For the example $\alpha=2.024/(1.711+1.348)=0.66$. If current varies as $e^{-U_0/kT}$, the voltage per decade is $(kT/e)\ln10/\alpha=90$ mV for this ideal metal gate.

A small drain bias $V_D$ lowers the barrier. Split the two sheet potentials, 0 and $V_D$, into their mean $V_D/2$ and an odd part. The odd part does not change the central height to first order. The mean raises the sheet potential relative to the gate, so the new height is $U_0(V+V_D/2)-eV_D/2$. The lowering is therefore $eV_D(1-\alpha)/2$, or 8.5 meV at 0.05 V; the numerical solution gives 8.3 meV. This linear result should not be extended to a large drain bias without a new calculation.

\section{Comparison with real devices}

The dimensions resemble a carbon-nanotube gate under MoS$_2$ with a ZrO$_2$-like oxide; the permittivity and mass are rough typical values. The model also fills all the space below the sheet with this oxide. With a 7 nm oxide film on SiO$_2$ instead, a 1.00 V drive on the ideal metal wire depletes about 42 nm and \eqref{width} no longer holds, but the strip is still far wider than the gate. A real nanotube is not an ideal metal, however, because it has few electronic states per unit length. Near the band crossing of a metallic tube, filling the states up to energy $\mu$ stores $4\mu/(\pi\hbar v)$ electrons per unit length, where $v$ is the band velocity. With $\hbar v\simeq0.57$ eV nm, the 1.57 electrons per nm needed here require $\mu\simeq0.7$ eV. The same barrier then needs about 1.7 V instead of 1.00 V. The gate efficiency falls to about 0.43, the voltage per decade rises to about 140 mV, and the lowering at a drain bias of 0.05 V rises to about 14 meV. These figures belong to this density and geometry: at the same barrier height the voltage per decade is about 100 mV for $10^{11}$ cm$^{-2}$ and about 160 mV for $5\times10^{12}$ cm$^{-2}$, so they are not a prediction for a measured device. The barrier shape at a given wire charge is unchanged. All other gate voltages quoted in this text are those of an ideal metal wire. At 300 K, the numerical solution with thermally distributed electrons gives a barrier of about 0.46 eV and a 39 nm region with density below $n_0/10$; these values shift by about 0.002 eV and 0.3 nm with the cell and grid. The sheet here has no in-plane polarizability; giving a 0.65 nm monolayer an in-plane relative permittivity of 15 lowers the barrier to about 0.45 eV. That width has a different definition from $2a$. For a three-layer channel 1.95 nm thick, treated as one polarizable sheet of in-plane relative permittivity 15, centred 0.65 nm farther from the wire, at the same drive and areal density, the corresponding values are about 0.39 eV and 40 nm. This estimate fills the extra 0.65 nm with oxide and ignores the lower out-of-plane permittivity of MoS$_2$. The field at the gate surface, averaged around the wire, is 4.5 MV/cm. It is uniform around the wire to within about 1 percent and slightly lower on the side facing the channel, because over a depleted strip the pull of the positive sheet charge is slightly outweighed by the push of the negative polarization charge at the oxide surface. This is close to a rough oxide breakdown scale of 5 MV/cm. The dense-channel case with a 0.40 eV barrier would need 10.9 MV/cm and is therefore doubtful as an operating point.

One assumption that can fail in such devices is uniform fixed doping: a back gate may supply the electrons beside the wire. The density comparison above shows how strongly the width depends on their number, but it does not include screening by a nearby back gate. Close contacts can also cut off the depletion region, and traps can shift it. The 48 nm width is thus a result for the stated geometry and density, not a universal length for a 1 nm gate. The remaining values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Gate diameter: 1.0 nm; axis-to-channel distance: 6.5 nm
Relative permittivity above / oxide: 1 / 20
Donor density: 2.00e+12 cm^-2; gate drive magnitude: 1.00 V
Temperature: 300 K; thermal energy: 0.02585 eV
Electron mass: 0.50 free-electron masses; valleys: 2
Donor sheet field scale e*n0/C: 0.01723 V/nm
Depletion onset drive: 0.192 V
Length R: 25.03 nm; gate line charge: 1.573 e/nm
Depletion half-width: 24.17 nm; full width: 48.34 nm
Barrier height: 0.457 eV
Barrier width at half height: 18.85 nm
Barrier at x = 0.5 nm: 0.455 eV
Barrier at x = 5.0 nm: 0.361 eV
Barrier at x = 10.0 nm: 0.213 eV
Barrier at x = 20.0 nm: 0.028 eV
Drive parts, wire-image / sheet: 0.738 / 0.262 V
Same barrier, gate diameter 0.5 nm: drive 1.157 V
Same barrier, gate diameter 1.0 nm: drive 1.000 V
Same barrier, gate diameter 2.0 nm: drive 0.843 V
At 1.0 V, density 1.0e+12 cm^-2: width 83.75 nm, barrier 0.5747 eV
At 1.0 V, density 2.0e+12 cm^-2: width 48.34 nm, barrier 0.4565 eV
At 1.0 V, density 5.0e+12 cm^-2: width 21.01 nm, barrier 0.2167 eV
At 1.0 V, density 1.0e+13 cm^-2: width 3.87 nm, barrier 0.0047 eV
Dense channel 1.0e+13 cm^-2, barrier 0.40 eV: width 20.27 nm
Dense channel half-height width: 10.32 nm
Dense channel drive: 1.94 V; gate field: 10.9 MV/cm
Solver profile difference / barrier: 0.53 percent
Solver profile change on doubling radius: 0.12 percent
Gate efficiency, formula / solver: 0.662 / 0.666
Swing, sharp-edge formula: 90.0 mV/decade
Swing, 300 K solver: 89.8 mV/decade
Drain-induced lowering, formula: 169 meV per V
Drain-induced lowering, solver at 0.05 V: 8.27 meV
Thermal screening length: 1.50 nm
Degeneracy ratio n0/(density of states*kT): 0.185
300 K monolayer barrier: 0.465 eV
300 K monolayer width below n0/10: 38.95 nm
Three-layer inputs: 1.95 nm thick, in-plane permittivity 15
300 K three-layer barrier: 0.393 eV
300 K three-layer width below n0/10: 40.55 nm
Gate-surface field: 4.53 MV/cm
Rough oxide breakdown scale: 5.0 MV/cm
Thermal transmission, over-barrier estimate: 2.143e-08
Thermal transmission, actual barrier: 2.376e-08
Thermal transmission, imagined 1 nm barrier: 8.075e-03
Leakage ratio, imagined / actual: 3.40e+05
\end{verbatim}
